# Why the refractive index minus one of a resist integrates to zero

## A decision about the background index

Suppose the refractive index of a resist has been fitted at 248 nm and 193 nm by a resonance plus a constant background, and the same material must now be simulated at 13.5 nm. May the constant be kept? Within the fitted range it stands approximately for absorption at much higher photon energy, whose contribution to the index varies slowly there. Far above that range it must disappear, because the electrons behind it have resonances of their own. The following result says how completely it must disappear:

$$
\int_0^\infty [n(\omega)-1]\,d\omega=0. \tag{1}
$$

Any constant background other than 1, continued to all frequencies, makes this integral diverge. An index above 1 in the visible and ultraviolet must be paid for by an index below 1 at higher photon energy.

## Conventions and assumptions

Fields vary as $e^{-i\omega t}$, so absorption means a positive imaginary part. The resist is linear, isotropic, nonmagnetic and unchanging in time, and its response is local. Its complex index $N$ and relative permittivity $\varepsilon$ are

$$
N=n+i\kappa,\qquad N^2=\varepsilon=1+\chi,\qquad \varepsilon_2=\operatorname{Im}\varepsilon .
$$

The index is taken relative to vacuum. Three physical assumptions enter.

**Causality.** Polarization follows the field:

$$
\chi(\omega)=\int_0^\infty \chi(t)e^{i\omega t}\,dt,\qquad \chi(t)\ \text{real}. \tag{2}
$$

**Inertia.** Let a field impulse $E=\delta(t)$ act on an electron of charge $-e$. From $m\ddot x=-eE$, the velocity jumps by $-e/m$ while the displacement is still zero. Binding forces need time to act, so they do not alter this. With $n_e$ electrons per volume, $P=-n_e e x$. Since $\chi(t)=P/\varepsilon_0$ for this impulse,

$$
\chi(0)=0,\qquad \chi'(0^+)=\frac{n_e e^2}{\varepsilon_0 m}\equiv\omega_p^2 . \tag{3}
$$

All electrons count, including the K shells. I also assume that $\chi$, $\chi'$ and $\chi''$ are absolutely integrable over $t>0$. For $\chi$ itself this expresses the absence of dc conduction: a conductor would keep a displaced charge after the impulse.

**Passivity.** $\varepsilon_2(\omega)\ge 0$ for $\omega>0$: the medium absorbs energy and does not supply it.

## The response at high frequency

For $\operatorname{Im}\omega>0$ the factor $e^{i\omega t}$ decays, so (2) defines an analytic function, continuous down to the real axis because $\chi(t)$ is integrable. Integrate by parts:

$$
\chi(\omega)=\left[\chi(t)\frac{e^{i\omega t}}{i\omega}\right]_0^\infty-\frac1{i\omega}\int_0^\infty\chi'(t)e^{i\omega t}dt .
$$

The bracket vanishes at $t=0$ by inertia. It vanishes at infinity because $\chi(t)$ has a limit there ($\chi'$ is integrable), and that limit must be zero ($\chi$ is integrable). The same reasoning gives $\chi'(t)\to0$. A second integration by parts yields

$$
\int_0^\infty\chi' e^{i\omega t}dt=-\frac{\omega_p^2}{i\omega}-\frac1{i\omega}\int_0^\infty\chi''e^{i\omega t}dt .
$$

Insert this and use $1/(i\omega)^2=-1/\omega^2$:

$$
\chi(\omega)=-\frac{1}{\omega^2}\left[\omega_p^2+\int_0^\infty\chi''(t)e^{i\omega t}dt\right]. \tag{4}
$$

In the closed upper half-plane $|e^{i\omega t}|\le1$, hence

$$
|\chi(\omega)|\le\frac{C}{|\omega|^2},\qquad C=\omega_p^2+\int_0^\infty|\chi''(t)|dt. \tag{5}
$$

On the real axis the remaining integral in (4) tends to zero as $\omega\to\infty$, since it is the Fourier integral of an integrable function. This leaves the free-electron law $\chi\to-\omega_p^2/\omega^2$.

## Why the square root is harmless

The function to be integrated is $N=\sqrt\varepsilon$, and a square root can introduce branch points. They must be excluded from the open upper half-plane, and passivity is sufficient for this.

Let $z=x+iy$ with $y>0$. Cauchy's formula, closed by a large upper semicircle that vanishes by (5), gives

$$
\chi(z)=\frac1{2\pi i}\int_{-\infty}^{\infty}\frac{\chi(s)}{s-z}\,ds .
$$

The point $z^*$ lies outside the contour, so $\int\chi(s)/(s-z^*)\,ds=0$. The complex conjugate of this is $\int\chi^*(s)/(s-z)\,ds=0$. Subtract it inside the formula and use $\chi-\chi^*=2i\varepsilon_2$:

$$
\chi(z)=\frac1\pi\int_{-\infty}^{\infty}\frac{\varepsilon_2(s)}{s-z}\,ds .
$$

Because $\chi(t)$ is real, $\chi(-\omega^*)=\chi(\omega)^*$, and $\varepsilon_2$ is odd on the real axis. Folding negative $s$ onto positive $s$ gives

$$
\chi(z)=\frac1\pi\int_0^\infty\varepsilon_2(s)\left[\frac1{s-z}+\frac1{s+z}\right]ds
=\frac2\pi\int_0^\infty\frac{s\,\varepsilon_2(s)}{s^2-z^2}\,ds. \tag{6}
$$

Now $s^2-z^2=s^2-x^2+y^2-2ixy$, so

$$
\operatorname{Im}\frac1{s^2-z^2}=\frac{2xy}{|s^2-z^2|^2}.
$$

For $x>0$ this is positive, and therefore $\operatorname{Im}\varepsilon(z)>0$. For $x<0$ the sign is reversed. On the imaginary axis,

$$
\varepsilon(iy)=1+\frac2\pi\int_0^\infty\frac{s\,\varepsilon_2(s)}{s^2+y^2}ds\ge1 .
$$

So $\varepsilon$ never reaches zero or a negative real value in the open upper half-plane. The principal square root, with nonnegative real part, is analytic there.

On the real axis $\varepsilon$ may be negative in a lossless interval. For $\omega>0$ such values are approached from $\operatorname{Im}\varepsilon>0$, so $N=+i\sqrt{|\varepsilon|}$, which describes a decaying wave. If $\varepsilon$ passes through zero on the real axis, the root is still continuous. Hence $N$ is continuous on the whole closed half-plane.

## Closing the contour

Since $(N-1)(N+1)=\varepsilon-1=\chi$,

$$
N-1=\frac{\chi}{N+1},\qquad |N-1|\le|\chi|\le\frac C{|\omega|^2}. \tag{7}
$$

The first inequality holds because $\operatorname{Re}N\ge0$ makes $|N+1|\ge1$. Integrate $N-1$ along the real axis from $-R$ to $R$ and back over the upper semicircle. The closed integral is zero, and the semicircle contributes at most $\pi R\cdot C/R^2=\pi C/R$. As $R\to\infty$,

$$
\int_{-\infty}^{\infty}[N(\omega)-1]\,d\omega=0 .
$$

The symmetry of $\chi$ passes to $N$: $n$ is even and $\kappa$ is odd. The part with $\kappa$ cancels between positive and negative frequencies, and the rest is twice the integral in (1). This proves the rule.

The same contour argument applied to $\chi$ gives $\int_0^\infty(\varepsilon_1-1)d\omega=0$ for the nonconducting resist, with $\varepsilon_1=\operatorname{Re}\varepsilon$.

## What one absorption band does

The function $N-1$ has the analyticity and decay that were used for $\chi$, so (6) holds for it with $\kappa$ in place of $\varepsilon_2$. On the real axis it becomes a principal-value integral:

$$
n(\omega)-1=\frac2\pi\,\mathrm{P}\!\int_0^\infty\frac{s\,\kappa(s)}{s^2-\omega^2}ds .
$$

Integrate over $\omega$ from 0 to $\Omega$, using

$$
\mathrm P\!\int_0^\Omega\frac{d\omega}{s^2-\omega^2}=\frac1{2s}\ln\left|\frac{\Omega+s}{\Omega-s}\right| .
$$

The partial area is then

$$
A(\Omega)\equiv\int_0^\Omega(n-1)d\omega=\frac1\pi\int_0^\infty\kappa(s)\ln\left|\frac{\Omega+s}{\Omega-s}\right|ds. \tag{8}
$$

For absorption at a given $s$ the logarithm tends to zero as $\Omega\to\infty$. Each narrow band of absorption raises $n$ below its own frequency and lowers it above, by equal areas. At fixed $\int\kappa\,ds$ these two areas grow logarithmically as the band narrows, so for an infinitely sharp line the cancellation holds only as a principal value.

This also shows what the rule can test. If $n$ was calculated by the full dispersion integral from a smooth $\kappa$ that falls as a power of frequency faster than $1/\omega$, it obeys (1) whether or not $\kappa$ is correct. The rule is informative for an index obtained independently, or for a formula proposed for $n$. A nonzero area then reveals an error, but it does not locate it, and a zero area does not prove the data right.

## Stopping at a finite frequency

By (1), $A(\Omega)$ is minus the area above $\Omega$. There $\chi$ is small, $N-1\simeq\chi/2$, and the free-electron law gives

$$
A(\Omega)\simeq\int_\Omega^\infty\frac{\omega_p^2}{2\omega^2}d\omega=\frac{\omega_p^2}{2\Omega}. \tag{9}
$$

This holds when $\Omega$ lies far above all strong absorption. Below the K edges the full $\omega_p^2$ is the wrong number to use, as the example shows.

## A model polymer resist

Take round parameters in the regime of an organic polymer resist of the hydroxystyrene type. All are rough: density 1.2 g/cm³ and 0.53 electrons per dalton. From here on $\omega$ denotes photon energy in eV. The electron density is

$$
n_e=\frac{0.53\times1.2\ \text{g/cm}^3}{1\ \text{Da}}=3.83\times10^{23}\ \text{cm}^{-3},
$$

which gives a plasma energy of 22.98 eV and $\omega_p^2=528.1$ eV². The response is a sum of three Lorentz lines,

$$
\chi(\omega)=\sum_j\frac{S_j}{E_j^2-\omega^2-i\gamma_j\omega},\qquad \sum_jS_j=\omega_p^2 .
$$

| Line | Share | $S$ (eV²) | $E$ (eV) | $\gamma$ (eV) |
|---|---:|---:|---:|---:|
| aromatic | 0.02 | 10.56 | 6.5 | 1 |
| valence | 0.72 | 380.24 | 17.5 | 12 |
| K shells | 0.26 | 137.31 | 320 | 80 |

At zero frequency,

$$
\varepsilon(0)=1+\frac{10.56}{6.5^2}+\frac{380.24}{17.5^2}+\frac{137.31}{320^2}
=1+0.250+1.242+0.001=2.493,
$$

so $n(0)=1.579$. The K shells hold a quarter of the strength but add almost nothing here, because strength is weighted by $1/E^2$.

At 13.5 nm, or 91.84 eV, the real parts of $\chi$ from the three lines are $-0.0013$, $-0.0459$ and $+0.0015$. The first two groups of electrons are driven above resonance and respond nearly as free electrons; the K shells are still below resonance. The sum is $-0.0457$. Half of it is $-0.0229$, and the next term of the root, $-\chi^2/8$, brings the result to $n-1=-0.0231$. The model values are:

| Wavelength (nm) | $n$ | $\kappa$ |
|---:|---:|---:|
| 248 | 1.696 | 0.130 |
| 193 | 1.706 | 0.584 |
| 13.5 | 0.977 | 0.0033 |

The index crosses 1 once, at 19.67 eV (63.0 nm). The areas on the two sides are

$$
\int_0^{19.67}(n-1)d\omega=+9.406\ \text{eV},\qquad
\int_{19.67}^{\infty}(n-1)d\omega=-9.406\ \text{eV}.
$$

In angular frequency each has magnitude $1.43\times10^{16}$ rad/s. A separate integration over the whole range gives zero to within $10^{-14}$ eV.

The contour argument can also be followed at finite radius. At $R=500$ eV the partial area is 0.5507 eV, so the real axis from $-R$ to $R$ gives 1.1014 eV. The upper semicircle, integrated separately, gives $-1.1014$ eV.

## Reading the partial areas

| Upper limit (eV) | $A(\Omega)$ (eV) | $\omega_p^2/(2\Omega)$ (eV) |
|---:|---:|---:|
| 91.8 | 2.211 | 2.875 |
| 1000 | 0.266 | 0.264 |
| 8266 | 0.032 | 0.032 |

By 91.8 eV, $9.406-2.211=7.195$ eV of the positive area has been cancelled, or 76%. Data that end at the exposure energy of 13.5 nm therefore should not integrate to zero in this model.

The law (9) is 30% too high at that limit, relative to the computed area. The reason can be traced. Above $\Omega$, $n-1\simeq\operatorname{Re}\chi/2$, and the real part of each Lorentz line integrates to zero over all frequencies. Each line thus contributes to $A(\Omega)$ half of its own area *below* $\Omega$. For the two lower lines the free-electron tail gives

$$
\frac{10.56+380.24}{2\times91.84}=2.13\ \text{eV}.
$$

The K shells, still near their static response, give about

$$
\frac12\,\frac{137.31}{320^2}\times91.84=0.06\ \text{eV}.
$$

The sum, 2.19 eV, is within 1% of the computed 2.211 eV. Counting the K electrons as free at 92 eV causes the discrepancy.

## A change on exposure

Two states of the resist that both meet the assumptions both obey (1), so their difference obeys

$$
\int_0^\infty\Delta n(\omega)\,d\omega=0. \tag{10}
$$

This remains true if the density changes, since each state has zero area separately.

As a model exposure, move half of the aromatic strength, 5.28 eV², to the valence line. Total strength, line centres and widths are held fixed. At 248 nm the index falls by 0.081, because strength has moved from a nearby resonance to a more distant one. The total area changes by less than $10^{-15}$ eV numerically. A fitted $\Delta n$ of one sign at all frequencies would contradict (10), although one sign throughout a limited measured range would not.

## A lossless interval

The Lorentz model absorbs at every positive frequency and does not probe the case of negative real $\varepsilon$. Consider instead $\varepsilon_2\propto(\omega-8)^2(16-\omega)^2$ between 8 and 16 eV and zero elsewhere, scaled to $\omega_p^2=500$ eV². The band ends smoothly enough that $\chi''(t)$ is integrable.

From 16 to 25.57 eV this medium has no absorption and negative $\varepsilon$. There $n=0$, so this interval alone contributes $-9.57$ eV. At its upper end $\varepsilon$ passes through zero and $n$ rises as a square root. The total area is nevertheless zero to within $10^{-13}$ eV in the numerical integration.

## What happens when an assumption is dropped

**No inertia.** Debye relaxation, $\chi=\Delta/(1-i\omega\tau)$, is causal and passive, but its polarization starts at once: $\chi(t=0)=\Delta/\tau\neq0$. At large $|\omega|$, $N-1\simeq i\Delta/(2\omega\tau)$. The semicircle from $R$ to $-R$ no longer vanishes:

$$
\frac{i\Delta}{2\tau}\int\frac{d\omega}{\omega}=\frac{i\Delta}{2\tau}(i\pi)=-\frac{\pi\Delta}{2\tau}.
$$

The real axis must supply the opposite amount, half of it from positive frequencies, so the area is $\pi\Delta/(4\tau)$. For $\Delta=1$ and $1/\tau=1$ eV this is 0.785 eV, as direct integration confirms. A Debye term may describe slow dipoles, but it cannot be continued to optical frequencies in a sum-rule check.

**No passivity.** Reverse the sign of a Lorentz line: $\chi=-S/D$ with $D=E^2-\omega^2-i\gamma\omega$, $S=9$ eV², $E=2$ eV and $\gamma=1$ eV. At $\omega=x+iy$, $\operatorname{Im}D=-x(2y+\gamma)$, so in the upper half-plane $\varepsilon$ is real on the imaginary axis alone. It vanishes at $iy_0$, where

$$
4+y_0^2+y_0=9,\qquad y_0=\frac{-1+\sqrt{21}}2=1.791\ \text{eV}.
$$

Between 0 and $iy_0$ it is negative, and the principal root has a cut. For $x>0$, $\operatorname{Im}\varepsilon<0$, so $N=-i\sqrt{-\varepsilon}$ on the right of the cut and $+i\sqrt{-\varepsilon}$ on the left. Deforming the contour around the cut gives

$$
\int_{-\infty}^{\infty}(N-1)d\omega=i\int_0^{y_0}(N_{\rm right}-N_{\rm left})dy=2\int_0^{y_0}\sqrt{-\varepsilon(iy)}\,dy .
$$

The area over positive frequencies is half of this, 1.293 eV, in agreement with direct integration. Physically, $\varepsilon(iy_0)=0$ permits a longitudinal field growing as $e^{y_0t}$ without external charge. Such a medium is unstable, and this principal root is not the index of a steady wave. Passivity is nevertheless sufficient for (1), not necessary. If the same line has $S<E^2=4$ eV², then $D(iy)=4+y^2+y>S$ for all $y>0$ (in eV units), so $\varepsilon(iy)$ stays positive, no cut appears and the area is zero.

**Conduction.** Here the rule survives. For a Drude conductor, $\chi=-\omega_p^2/[\omega(\omega+i\gamma)]$, the index diverges at low frequency as $\omega^{-1/2}$. This is integrable, and a small semicircle of radius $r$ around the origin contributes of order $r\cdot r^{-1/2}\to0$. The permittivity behaves differently:

$$
\int_0^\infty(\varepsilon_1-1)d\omega=-\int_0^\infty\frac{\omega_p^2\,d\omega}{\omega^2+\gamma^2}=-\frac{\pi\omega_p^2}{2\gamma}.
$$

For $\omega_p^2=9$ eV² and $\gamma=1$ eV this is $-14.14$ eV, while the computed index area is zero. The absence of dc conduction, assumed in the proof, is thus not necessary for (1), although it is needed for the rule for $\varepsilon_1$.

## The model beside a real resist

The density and the index near 1.7 in the deep ultraviolet are reasonable for such polymers, and so is an index about 0.02 below 1 at 13.5 nm. The absorption at 248 nm is not: $\kappa=0.13$ is roughly ten times the 0.014 of a film with a base-10 absorbance of 0.3 per micrometre, a level suited to exposure at 248 nm, and it comes from the low-energy wings of the aromatic and valence lines. The valence line gives the larger part, so both its large width and the slow decay of the Lorentz shape matter. Strong absorption at 193 nm is expected of aromatic polymers, which is why resists for that wavelength avoid them. At 13.5 nm the absorption is sensitive to the assumed valence width: reducing it from 12 to 8 eV, all else fixed, lowers $\kappa$ from 0.0033 to 0.0022. Replacing the K line by an edge at 290 eV of equal strength, with $\varepsilon_2$ falling as $\omega^{-4}$ above it, changes $n-1$ by about 1%, to $-0.0234$. The assumed K share matters more: a plain count for hydroxystyrene, C$_8$H$_8$O, puts 18 of 64 electrons, or 0.28, in K shells, and moving 0.02 of the strength from the valence line to the K line changes $n-1$ by about 3%, to $-0.0224$.

Smaller omissions can be sized as well. A polar vibration at 0.2 eV, with effective charge 0.5 $e$, reduced mass 7 Da and one mode per 20 Da, raises $n(0)$ by 0.008 but changes $n$ at 193 nm by only $-6\times10^{-6}$. Heating by 100 K with a volume expansion of $2\times10^{-4}$ per kelvin lowers $n$ at 193 nm by 0.012 if the lines stay fixed (the heating line of the output gives this change, not $n$ itself). Neither disturbs the zero area.

One assumption that every real resist breaks is local response at all frequencies. At 8266 eV the wavelength is 0.15 nm, comparable with atomic spacing, and the photon energy is 1.6% of the electron rest energy. The model area above this point is $-0.032$ eV, or 0.34% of the positive area. That is the share of the cancellation resting on energies where a local continuum response can no longer be taken for granted, even though an index for the forward wave may still be useful. The numerical output below lists the values used here.

## Computed results

```
Density 1.2 g/cm^3; electrons per dalton 0.53
Electron density 3.830e+23 cm^-3
Plasma energy 22.981 eV; squared 528.11 eV^2
Line aromatic: share 0.02, S 10.56 eV^2, E0 6.5 eV, width 1.0 eV
Line valence: share 0.72, S 380.24 eV^2, E0 17.5 eV, width 12.0 eV
Line K shell: share 0.26, S 137.31 eV^2, E0 320.0 eV, width 80.0 eV
Static index n(0) 1.5789
248 nm = 4.999 eV: n-1 0.69585, kappa 0.12956
193 nm = 6.424 eV: n-1 0.70602, kappa 0.58368
13.5 nm = 91.840 eV: n-1 -0.02313, kappa 0.00325
n crosses 1 at 19.668 eV = 63.04 nm
Area below crossing 9.40614 eV = 1.429e+16 rad/s
Area above crossing -9.40614 eV
Total area, magnitude 9.4e-16 eV
Arc integral, radius 500 eV: -1.101405 eV
Area from 0 to 500 eV: 0.550703 eV
Area to 91.8 eV: 2.21128 eV; tail law 2.87515 eV
Area to 1000.0 eV: 0.26640 eV; tail law 0.26405 eV
Area to 8265.6 eV: 0.03195 eV; tail law 0.03195 eV
Exposure: strength moved 5.281 eV^2
Exposure: change of n at 248 nm -0.08115
Exposure: change of total area, magnitude 3.1e-16 eV
Finite band 8.0-16.0 eV, squared plasma energy 500.0 eV^2
Finite band: lossless negative epsilon 16.0-25.565 eV
Finite band: total area, magnitude 4.1e-14 eV
Debye step 1.0, rate 1.0 eV: area 0.78540 eV
Gain line: S -9.0 eV^2, E0 2.0 eV, width 1.0 eV
Gain: y0 1.7913 eV, area 1.29305 eV, cut integral 1.29305 eV
Drude: squared plasma energy 9.0 eV^2, width 1.0 eV
Drude: index area, magnitude 1.1e-16 eV
Drude: epsilon_1 - 1 area -14.13717 eV
Vibration: 0.2 eV, charge 0.5 e, reduced mass 7.0 Da
Vibration: one mode per 20.0 Da, S 9.761e-04 eV^2
Vibration: change of n(0) 0.00771, of n at 193 nm -6.2e-06
Vibration: total area, magnitude 5.6e-17 eV
Heating 100.0 K, expansion 0.0002 per K: n at 193 nm -0.01162
K edge at 290.0 eV: n-1 at 13.5 nm -0.02343, kappa 0.00320
Valence width 8.0 eV: kappa at 13.5 nm 0.00221
Wavelength 0.15 nm = 8265.6 eV; area above it -0.03195 eV
Area above it / positive lobe 0.00340
Photon energy / electron rest energy there 0.01618
```
